# Why Tin-Silver-Copper Solder Creeps at Room Temperature, and How Much: a numerical check

```python
"""
Result under test: a solder at about 0.6 of its melting temperature
creeps significantly within its service life at ordinary joint stress,
because thermally activated atomic jumps are slowed but not frozen.

Symbols: theta = T/Tm; barrier Q = g*k*Tm;
slowing relative to melting point f = exp(-g*(1/theta - 1));
creep rate = r0*(s/s0)**n * exp(-(Q/k)*(1/T - 1/T0));
relaxation at fixed total strain, tau = s0/(E*r0):
s(t) = s0*(1 + (n-1)*t/tau)**(-1/(n-1)).
All material parameters are round model inputs.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

T_melt = 490.0          # K
T_room = 300.0          # K
T_hot = 400.0           # K
T_melt_contrast = 1400.0  # K
g_main = 13.0
n = 6
E = 50.0e3              # MPa
s0 = 10.0               # MPa
r0 = 1.0e-8             # 1/s at s0 and T_room
years = 10.0
life = years * constants.Julian_year
day = constants.day
strain_allowed = 1.0e-3
strain_mark = 1.0e-2


def slowing(g, T, Tm):
    """Arrhenius rate at T divided by the rate at melting."""
    return np.exp(-g * (Tm / T - 1.0))


def jump_rate(T, barrier_K):
    """One-way thermal flux over a cosine barrier, by quadrature.

    Energies are in kelvin (divided by k); mass and period are 1.
    """
    def weight(x):
        V = 0.5 * barrier_K * (1.0 - np.cos(2.0 * np.pi * x))
        return np.exp(-V / T)
    well = 2.0 * quad(weight, 0.0, 0.5, epsabs=0, epsrel=1e-9)[0]
    return np.sqrt(T / (2.0 * np.pi)) * weight(0.5) / well


# Jump rate: absolute size against the harmonic-well formula.
# The cosine well is slightly anharmonic, by about kT/(4Q).
barrier = g_main * T_melt
curvature = 2.0 * np.pi**2 * barrier
harmonic = np.sqrt(curvature) / (2.0 * np.pi)
harmonic *= np.exp(-barrier / T_room)
rate_ratio = jump_rate(T_room, barrier) / harmonic
assert abs(rate_ratio - 1.0) < 0.03

# Slowing between melting point and room temperature.
slow_errors = []
for Tm in (T_melt, T_melt_contrast):
    B = g_main * Tm
    direct = jump_rate(T_room, B) / jump_rate(Tm, B)
    slow_errors.append(direct / slowing(g_main, T_room, Tm) - 1.0)
assert max(abs(e) for e in slow_errors) < 0.03

# Speed-up of a hot joint.
speedup = np.exp(barrier * (1.0 / T_room - 1.0 / T_hot))
direct = jump_rate(T_hot, barrier) / jump_rate(T_room, barrier)
assert abs(direct / speedup - 1.0) < 0.03


def relaxed_stress(t, rate):
    tau = s0 / (E * rate)
    return s0 * (1.0 + (n - 1) * t / tau) ** (-1.0 / (n - 1))


def half_time(rate):
    return s0 / (E * rate) * (2.0 ** (n - 1) - 1.0) / (n - 1)


def stress_limit(rate):
    return s0 * (strain_allowed / (rate * life)) ** (1.0 / n)


# Relaxation and stress limit, for the main and a slower alloy.
rates = (r0, r0 / 100.0)
for rate in rates:
    th = half_time(rate)
    sol = solve_ivp(
        lambda t, s: -E * rate * (s / s0) ** n,
        (0.0, life), [s0], method="LSODA",
        t_eval=[th, life], rtol=1e-9, atol=1e-11)
    assert sol.success
    assert abs(sol.y[0, 0] / (0.5 * s0) - 1.0) < 1e-5
    assert abs(sol.y[0, 1] / relaxed_stress(life, rate) - 1) < 1e-5
    root = brentq(
        lambda s: rate * (s / s0) ** n * life - strain_allowed,
        0.01, 100.0)
    assert abs(root / stress_limit(rate) - 1.0) < 1e-6
    # The claim itself: most stress is lost well inside the life.
    assert th < 0.1 * life
    assert sol.y[0, 1] < 0.5 * s0

# Temperature at which creep at s0 stays within the allowed strain.
reduction = r0 * life / strain_allowed
g_values = (13.0, 18.0, 25.0)
T_limits = []
for g in g_values:
    B = g * T_melt
    T_lim = 1.0 / (1.0 / T_room + np.log(reduction) / B)
    base = jump_rate(T_room, B)
    root = brentq(
        lambda T: np.log(base / jump_rate(T, B) / reduction),
        120.0, T_room)
    assert abs(root - T_lim) < 1.0
    T_limits.append(T_lim)

# Contrast metal: same g and same creep rate at its melting point.
f_solder = slowing(g_main, T_room, T_melt)
f_contrast = slowing(g_main, T_room, T_melt_contrast)
rate_melt = r0 / f_solder
strain_contrast = rate_melt * f_contrast * life
assert strain_contrast < 1e-6 * strain_allowed

Q_eV = barrier * constants.k / constants.e
tau = s0 / (E * r0)
s_end = relaxed_stress(life, r0)

print(f"Solder melting temperature: {T_melt:.0f} K")
print(f"Room temperature: {T_room:.0f} K")
print(f"Homologous temperature, room: {T_room/T_melt:.3f}")
print(f"Homologous temperature, {T_hot:.0f} K: {T_hot/T_melt:.3f}")
print(f"Barrier ratio g = Q/(k Tm): {g_main:.0f}")
print(f"Q/k: {barrier:.0f} K")
print(f"Barrier Q: {Q_eV:.3f} eV")
print(f"Quadrature/harmonic jump rate, room: {rate_ratio:.4f}")
for g in g_values:
    f = slowing(g, T_room, T_melt)
    print(f"Slowing factor f at room, g={g:.0f}: {f:.2e}")
print(f"Contrast metal melting temp.: {T_melt_contrast:.0f} K")
print(f"Contrast theta at room: {T_room/T_melt_contrast:.3f}")
print(f"Contrast slowing factor, g=13: {f_contrast:.2e}")
print(f"Creep rate at melting, s0 (model): {rate_melt:.2e} 1/s")
print(f"Contrast creep strain over life: {strain_contrast:.1e}")
print(f"Stress exponent n: {n}")
print(f"Young's modulus E: {E/1e3:.0f} GPa")
print(f"Reference stress s0: {s0:.0f} MPa")
print(f"Initial elastic strain s0/E: {s0/E:.1e}")
print(f"Creep rate r0 at s0, room: {r0:.1e} 1/s")
print(f"Service life: {years:.0f} years = {life:.3e} s")
print(f"Time to 1 % strain, constant s0: {strain_mark/r0:.2e} s")
print(f"  the same in days: {strain_mark/r0/day:.1f} d")
print(f"Speed-up from room to {T_hot:.0f} K: {speedup:.0f}")
print(f"Time to 1 % at {T_hot:.0f} K: "
      f"{strain_mark/(r0*speedup)/3600:.2f} h")
print(f"Relaxation time tau: {tau:.2e} s = {tau/3600:.2f} h")
print(f"Half-stress time: {half_time(r0):.2e} s")
print(f"  the same in hours: {half_time(r0)/3600:.1f} h")
print(f"Stress left after life: {s_end:.2f} MPa")
print(f"Elastic strain turned to creep: {100*(1-s_end/s0):.1f} %")
print(f"Allowed creep strain over life: {100*strain_allowed:.1f} %")
print(f"Stress limit at room: {stress_limit(r0):.2f} MPa")
print(f"Rate reduction needed at s0: {reduction:.0f}")
print(f"  its natural logarithm: {np.log(reduction):.3f}")
for g, T_lim in zip(g_values, T_limits):
    print(f"Temperature limit, g={g:.0f}: {T_lim:.0f} K, "
          f"theta {T_lim/T_melt:.2f}")
slow = rates[1]
print(f"Slower alloy creep rate: {slow:.1e} 1/s")
print(f"Slower: time to 1 % strain: {strain_mark/slow/day:.0f} d")
print(f"Slower: half-stress time: {half_time(slow)/day:.0f} d")
print(f"Slower: stress left: {relaxed_stress(life, slow):.2f} MPa")
print(f"Slower: stress limit: {stress_limit(slow):.2f} MPa")
print("ALL CHECKS PASSED")
```

Output:

```
Solder melting temperature: 490 K
Room temperature: 300 K
Homologous temperature, room: 0.612
Homologous temperature, 400 K: 0.816
Barrier ratio g = Q/(k Tm): 13
Q/k: 6370 K
Barrier Q: 0.549 eV
Quadrature/harmonic jump rate, room: 0.9877
Slowing factor f at room, g=13: 2.66e-04
Slowing factor f at room, g=18: 1.12e-05
Slowing factor f at room, g=25: 1.33e-07
Contrast metal melting temp.: 1400 K
Contrast theta at room: 0.214
Contrast slowing factor, g=13: 1.99e-21
Creep rate at melting, s0 (model): 3.76e-05 1/s
Contrast creep strain over life: 2.4e-17
Stress exponent n: 6
Young's modulus E: 50 GPa
Reference stress s0: 10 MPa
Initial elastic strain s0/E: 2.0e-04
Creep rate r0 at s0, room: 1.0e-08 1/s
Service life: 10 years = 3.156e+08 s
Time to 1 % strain, constant s0: 1.00e+06 s
  the same in days: 11.6 d
Speed-up from room to 400 K: 202
Time to 1 % at 400 K: 1.38 h
Relaxation time tau: 2.00e+04 s = 5.56 h
Half-stress time: 1.24e+05 s
  the same in hours: 34.4 h
Stress left after life: 1.05 MPa
Elastic strain turned to creep: 89.5 %
Allowed creep strain over life: 0.1 %
Stress limit at room: 2.61 MPa
Rate reduction needed at s0: 3156
  its natural logarithm: 8.057
Temperature limit, g=13: 217 K, theta 0.44
Temperature limit, g=18: 235 K, theta 0.48
Temperature limit, g=25: 251 K, theta 0.51
Slower alloy creep rate: 1.0e-10 1/s
Slower: time to 1 % strain: 1157 d
Slower: half-stress time: 144 d
Slower: stress left: 2.63 MPa
Slower: stress limit: 5.63 MPa
ALL CHECKS PASSED
```
